# Screened piezoelectric cooling of a cold GaAs two-dimensional electron gas: a program that tests the result

```python
"""
Piezoelectric cooling of a degenerate 2D electron gas by bulk acoustic phonons.
Result under test (atomic units, k_B = 1), power per area at low temperature:
  statically screened: 24 zeta(5) e14^2/(pi rho kF) * sum(b/s^4) * (Te^5 - Tl^5)
  unscreened: 2 zeta(3) g^2 m^2/(4 pi^3 rho kF) * sum(a/s^2) * (Te^3 - Tl^3)
e14: piezoelectric constant, g = 4 pi e14/kappa, kappa: dielectric constant,
rho: mass density, kF: Fermi wave number, m: effective mass, s: sound speed,
Te, Tl: electron and lattice temperature, a, b: angular coefficients.
Mode order is (longitudinal, both transverse branches together), except in
elastic_modes, which sorts the three modes by rising speed.
Material parameters are rough round values in the regime of a GaAs well.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit, ellipk, zeta

pi = np.pi
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
time_au = const.hbar / hartree
speed_au = bohr / time_au
kelvin = const.k / hartree
hartree_ev = hartree / const.e
nm = 1e-9 / bohr

# Input parameters, first in practical units
density_cm2, width_nm, mobility_cm2 = 3e11, 10.0, 1e6
mass, kappa, e14_si, rho_si = 0.067, 12.9, 0.16, 5300.0
speeds_si = np.array([5200.0, 3000.0])
deformation_ev = 8.0
elastic_gpa = np.array([119.0, 54.0, 60.0])
Te_K, Tl_K, device_mm = 0.05, 0.02, 1.0

density = density_cm2 * 1e4 * bohr**2
e14 = e14_si * bohr**2 / const.e
rho = rho_si * bohr**3 / const.m_e
speeds = speeds_si / speed_au
deformation = deformation_ev / hartree_ev
kF = np.sqrt(2 * pi * density)
vF = kF / mass
EF = kF**2 / (2 * mass)
qTF = 2 * mass / kappa
g = 4 * pi * e14 / kappa

a = np.array([9 * pi / 32, 13 * pi / 32])
b = np.array([45 * pi / 256, 59 * pi / 256])
c = np.array([16 / 35, 64 / 105])


def law_unscreened(Te, Tl):
    factor = g**2 * mass**2 / (4 * pi**3 * rho * kF)
    return factor * 2 * zeta(3) * np.sum(a / speeds**2) * (Te**3 - Tl**3)


def law_screened(Te, Tl):
    factor = 24 * zeta(5) * e14**2 / (pi * rho * kF)
    return factor * np.sum(b / speeds**4) * (Te**5 - Tl**5)


def next_order(Te, Tl):
    """Sixth-power correction from the finite ratio q/qTF."""
    factor = -240 * zeta(6) * e14**2 / (pi * rho * kF * qTF)
    return factor * np.sum(c / speeds**5) * (Te**6 - Tl**6)


def gauss(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def golden_rule(Te, Tl, screened, coupling="piezo"):
    """Power per area from emission minus absorption, with Fermi functions."""
    w, weight_w = gauss(60, 0.0, 40.0)          # phonon energy / Te
    theta, weight_theta = gauss(60, 0.0, pi / 2)
    u, weight_u = np.polynomial.legendre.leggauss(120)
    W = w[:, None, None]
    half = W / 2 + 35
    t = -W / 2 + half * u                       # (lower energy - EF) / Te
    low, up = expit(-t), expit(-t - W)
    phonons = 1 / np.expm1(W * Te / Tl) if Tl > 0 else 0.0
    net = up * expit(t) * (phonons + 1) - low * expit(t + W) * phonons
    sn, cs = np.sin(theta), np.cos(theta)
    patterns = [4.5 * sn**4 * cs**2, 4 * sn**2 * cs**4 + sn**6 / 2]
    total = 0.0
    for mode, s in enumerate(speeds):
        Q = w[:, None] * Te / s
        q = Q * sn
        if coupling == "piezo":
            strength = g**2 * patterns[mode] * np.ones_like(Q)
        else:
            strength = deformation**2 * Q**2 * (1.0 if mode == 0 else 0.0)
        if screened:
            strength = strength / (1 + qTF / q)**2
        q3 = q[:, :, None]
        root2 = (2 * (EF + Te * t) * q3**2 / mass
                 - (W * Te - q3**2 / (2 * mass))**2)
        allowed = root2 > 0
        kernel = np.where(allowed, 1 / np.sqrt(np.where(allowed, root2, 1)), 0)
        rate = mass / pi**2 * np.sum(kernel * net * half * Te * weight_u, axis=2)
        integrand = Q**2 * sn * strength * rate / (2 * rho) / (2 * pi)
        # factor 2: the angles below and above the plane are equivalent
        total += 2 * np.sum(integrand * weight_w[:, None] * weight_theta) * Te / s
    return total


def exponent(T, screened, coupling="piezo"):
    high = golden_rule(1.02 * T, 0.0, screened, coupling)
    low = golden_rule(0.98 * T, 0.0, screened, coupling)
    return np.log(high / low) / np.log(1.02 / 0.98)


def elastic_modes(C11, C12, C44, mass_density):
    """Speeds and piezoelectric strengths of all modes on an angular grid."""
    theta, wt = gauss(60, 0.0, pi)
    phi = (np.arange(64) + 0.5) * 2 * pi / 64
    th, ph = np.meshgrid(theta, phi, indexing="ij")
    n = np.stack([np.sin(th) * np.cos(ph), np.sin(th) * np.sin(ph),
                  np.cos(th)], axis=-1)
    matrix = (C12 + C44) * n[..., :, None] * n[..., None, :]
    for i in range(3):
        matrix[..., i, i] = C11 * n[..., i]**2 + C44 * (1 - n[..., i]**2)
    values, vectors = np.linalg.eigh(matrix / mass_density)
    tensor = np.zeros((3, 3, 3))
    for i in range(3):
        for j in range(3):
            for k in range(3):
                tensor[i, j, k] = float(len({i, j, k}) == 3)
    strain = (n[..., :, None, None] * vectors[..., None, :, :]
              + vectors[..., :, None, :] * n[..., None, :, None]) / 2
    amplitude = np.einsum("abi,ijk,abjkm->abm", n, tensor, strain)
    weights = np.repeat(wt[:, None] / 64, 64, axis=1)
    return np.sin(th), weights, np.sqrt(values), amplitude**2


# Angular coefficients from the tensor and the elastic eigenvectors
sl, st = speeds_si
iso = elastic_modes(rho_si * sl**2, rho_si * (sl**2 - 2 * st**2),
                    rho_si * st**2, rho_si)
for power, expected in ((0, a), (2, b), (3, c)):
    moment = np.einsum("ab,abm->m", iso[1] * iso[0]**power, iso[3])
    assert np.allclose([moment[2], moment[0] + moment[1]], expected, rtol=1e-6)

# Static response for q < 2 kF, in units kF = m = 1, at T = 0.05 EF
step = 0.01
grid = (np.arange(-300, 300) + 0.5) * step
kx, ky = np.meshgrid(grid, grid, indexing="ij")
static_ratios = []
for q_test in (0.2, 0.5, 1.0):
    fm = expit((0.5 - ((kx - q_test / 2)**2 + ky**2) / 2) / 0.025)
    fp = expit((0.5 - ((kx + q_test / 2)**2 + ky**2) / 2) / 0.025)
    response = 2 * np.sum((fm - fp) / (kx * q_test)) * step**2 / (2 * pi)**2
    static_ratios.append(response * pi)
assert np.allclose(static_ratios, 1.0, atol=1e-5)

# Small-q dynamic response, continued slightly above the real axis
z = 0.3 + 0.01j
angle = (np.arange(20000) + 0.5) * 2 * pi / 20000
assert abs(np.mean(np.cos(angle) / (np.cos(angle) - z))
           - (1 + 1j * z / np.sqrt(1 - z**2))) < 1e-8

# Exchange energy at the Fermi edge is -(2/pi) kF/kappa
exchange_integral = quad(lambda k: k * 2 / pi * ellipk(k * k), 0, 1)[0]
assert abs(exchange_integral - 2 / pi) < 1e-6

# Limiting laws against the golden rule; the tolerance covers terms (s/vF)^2
# and, for the screened case, the second order in q/qTF
T1, T2 = 0.01 * kelvin, 0.005 * kelvin
ratio3 = golden_rule(T1, T2, False) / law_unscreened(T1, T2)
full5 = golden_rule(T1, T2, True)
ratio5 = full5 / law_screened(T1, T2)
ratio56 = full5 / (law_screened(T1, T2) + next_order(T1, T2))
assert abs(ratio3 - 1) < 2e-3
assert abs(ratio56 - 1) < 2e-3
assert abs(ratio56 - 1) < abs(ratio5 - 1)
mK = 0.001 * kelvin
exp3, exp5 = exponent(mK, False), exponent(mK, True)
exp7 = exponent(mK, True, "deformation")
assert abs(exp3 - 3) < 0.01 and abs(exp5 - 5) < 0.01 and abs(exp7 - 7) < 0.02

# Worked example
Te, Tl = Te_K * kelvin, Tl_K * kelvin
to_ev_s = hartree_ev / time_au / density
P5, P3 = law_screened(Te, Tl), law_unscreened(Te, Tl)
full_screened = golden_rule(Te, Tl, True)
full_bare = golden_rule(Te, Tl, False)
to_w_cm2 = hartree / time_au / bohr**2 * 1e-4
first = next_order(Te, Tl) / P5
T_ten = 0.1 * law_screened(kelvin, 0) / abs(next_order(kelvin, 0))

# Size of effects left out
cumulative = lambda x: x - np.sin(2 * pi * x) / (2 * pi)
separation = width_nm * nm * 2 * quad(
    lambda x: cumulative(x) * (1 - cumulative(x)), 0, 1)[0]
width_change = -first * qTF * separation
exchange_fraction = 2 * mass / (pi * kF * kappa)
exchange_change = -first * exchange_fraction
dynamic_change = -np.sum(a / speeds**2) / vF**2 / np.sum(b / speeds**4)
cubic = elastic_modes(*(elastic_gpa * 1e9), rho_si)
anisotropy = np.sum((cubic[1] * cubic[0]**2)[..., None] * cubic[3]
                    / cubic[2]**4) / np.sum(b / speeds_si**4)
deformation_ratio = golden_rule(Te, Tl, True, "deformation") / full_screened
Q_mean = 5 * zeta(6) / zeta(5) * Te / speeds[1]
path_nm = const.hbar * (kF / bohr) * mobility_cm2 * 1e-4 / const.e * 1e9
sheet = density_cm2 * 1e4 * const.e * mobility_cm2 * 1e-4
lorenz = pi**2 / 3 * (const.k / const.e)**2
# Phonon cooling is taken at the peak temperature along the whole strip, which
# overstates it, so the contact ratio and the equal-cooling length are lower bounds
contact = 4 * lorenz * sheet * (Te_K**2 - Tl_K**2) / (device_mm * 1e-3)**2
contact_ratio = contact * 1e-4 / (full_screened * to_w_cm2)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Electron density", density_cm2, "cm^-2")
show("Effective mass", mass, "m_e")
show("Dielectric constant", kappa)
show("Piezoelectric constant e14", e14_si, "C/m^2")
show("Mass density", rho_si / 1000, "g/cm^3")
show("Longitudinal sound speed", sl / 1000, "km/s")
show("Transverse sound speed", st / 1000, "km/s")
show("Well width", width_nm, "nm")
show("Mobility", mobility_cm2, "cm^2/Vs")
show("Electron temperature", Te_K, "K")
show("Lattice temperature", Tl_K, "K")
show("Fermi wave number", kF * nm, "nm^-1")
show("Thomas-Fermi wave number", qTF * nm, "nm^-1")
show("Fermi energy", EF * hartree_ev, "eV")
show("Piezo potential constant g", g * hartree_ev * nm, "eV/nm")
show("Bloch-Grueneisen T, longitudinal", 2 * speeds[0] * kF / kelvin, "K")
show("Bloch-Grueneisen T, transverse", 2 * speeds[1] * kF / kelvin, "K")
show("Screening T, s_t*qTF/k_B", speeds[1] * qTF / kelvin, "K")
show("T^5 coefficient", law_screened(kelvin, 0) * to_ev_s, "eV/(s K^5) per electron")
show("T^3 coefficient", law_unscreened(kelvin, 0) * to_ev_s, "eV/(s K^3) per electron")
show("Screened law", P5 * to_ev_s, "eV/s per electron")
show("Screened full integral", full_screened * to_ev_s, "eV/s per electron")
show("Screened full integral, converted", full_screened * to_w_cm2, "W/cm^2")
show("Unscreened law", P3 * to_ev_s, "eV/s per electron")
show("Unscreened full integral", full_bare * to_ev_s, "eV/s per electron")
show("Reduction by screening, full integrals", full_bare / full_screened)
show("T^6 term relative to T^5 law", 100 * first, "%", ".2f")
show("T where T^6 term is 10 % (Tl=0)", T_ten, "K")
show("Test 10 mK/5 mK: full/law, unscreened", ratio3, "", ".5f")
show("Test 10 mK/5 mK: full/law, screened", ratio5, "", ".5f")
show("Same with T^6 term", ratio56, "", ".5f")
print(f"Exponents at 0.001 K, bare and screened: {exp3:.3f}, {exp5:.3f}")
for T_K in (0.01, 0.05, 0.1, 0.3):
    e_bare, e_scr = exponent(T_K * kelvin, False), exponent(T_K * kelvin, True)
    print(f"Exponents at {T_K} K, bare and screened: {e_bare:.3f}, {e_scr:.3f}")
show("Screened deformation exponent at 0.001 K", exp7, "", ".3f")
show("Deformation potential", deformation_ev, "eV")
show("Deformation/piezo cooling", 100 * deformation_ratio, "%", ".3f")
show("Dynamic screening change", 100 * dynamic_change, "%", ".3f")
show("Mean electron separation across well", separation / nm, "nm")
show("Finite-width change", 100 * width_change, "%", ".2f")
show("Exchange fraction of inverse response, zero-thickness sheet", exchange_fraction, "", ".3f")
show("Exchange change, zero-thickness sheet", 100 * exchange_change, "%", ".2f")
print("Elastic constants C11, C12, C44:", *elastic_gpa, "GPa")
show("Anisotropic/isotropic T^5 prefactor", anisotropy, "", ".3f")
show("Mean transverse phonon wave number", Q_mean * nm, "nm^-1")
show("Corresponding phonon wavelength", 2 * pi / Q_mean / nm, "nm")
show("Transport mean free path", path_nm, "nm")
show("Wave number times mean free path", Q_mean * nm * path_nm)
show("k_B Te / Fermi energy", Te / EF)
show("Device length between contacts", device_mm, "mm")
show("Lower bound on contact/phonon cooling", contact_ratio)
show("Lower bound on length for equal cooling", device_mm * np.sqrt(contact_ratio), "mm")
print("OK")
```

Running it gives:

```
Electron density: 3e+11 cm^-2
Effective mass: 0.067 m_e
Dielectric constant: 12.9
Piezoelectric constant e14: 0.16 C/m^2
Mass density: 5.3 g/cm^3
Longitudinal sound speed: 5.2 km/s
Transverse sound speed: 3 km/s
Well width: 10 nm
Mobility: 1e+06 cm^2/Vs
Electron temperature: 0.05 K
Lattice temperature: 0.02 K
Fermi wave number: 0.1373 nm^-1
Thomas-Fermi wave number: 0.1963 nm^-1
Fermi energy: 0.01072 eV
Piezo potential constant g: 1.401 eV/nm
Bloch-Grueneisen T, longitudinal: 10.91 K
Bloch-Grueneisen T, transverse: 6.292 K
Screening T, s_t*qTF/k_B: 4.498 K
T^5 coefficient: 93.66 eV/(s K^5) per electron
T^3 coefficient: 366.1 eV/(s K^3) per electron
Screened law: 2.897e-05 eV/s per electron
Screened full integral: 2.661e-05 eV/s per electron
Screened full integral, converted: 1.279e-12 W/cm^2
Unscreened law: 0.04284 eV/s per electron
Unscreened full integral: 0.04286 eV/s per electron
Reduction by screening, full integrals: 1611
T^6 term relative to T^5 law: -8.93 %
T where T^6 term is 10 % (Tl=0): 0.05636 K
Test 10 mK/5 mK: full/law, unscreened: 1.00037
Test 10 mK/5 mK: full/law, screened: 0.98246
Same with T^6 term: 1.00050
Exponents at 0.001 K, bare and screened: 3.000, 4.998
Exponents at 0.01 K, bare and screened: 3.000, 4.983
Exponents at 0.05 K, bare and screened: 3.000, 4.919
Exponents at 0.1 K, bare and screened: 3.001, 4.851
Exponents at 0.3 K, bare and screened: 3.013, 4.670
Screened deformation exponent at 0.001 K: 6.998
Deformation potential: 8 eV
Deformation/piezo cooling: 0.034 %
Dynamic screening change: -0.032 %
Mean electron separation across well: 2.067 nm
Finite-width change: 3.62 %
Exchange fraction of inverse response, zero-thickness sheet: 0.455
Exchange change, zero-thickness sheet: 4.06 %
Elastic constants C11, C12, C44: 119.0 54.0 60.0 GPa
Anisotropic/isotropic T^5 prefactor: 0.732
Mean transverse phonon wave number: 0.0107 nm^-1
Corresponding phonon wavelength: 587 nm
Transport mean free path: 9037 nm
Wave number times mean free path: 96.73
k_B Te / Fermi energy: 0.000402
Device length between contacts: 1 mm
Lower bound on contact/phonon cooling: 771.3
Lower bound on length for equal cooling: 27.77 mm
OK
```
